# Hydrogen at a bridging oxygen: a clean gap with fixed charge

**The argument under review.** The manuscript concerns a silicon/SiO₂/HfO₂/metal gate stack annealed in hydrogen. Its argument has three steps. Hydrogen removes the dangling-bond levels at the silicon surface. A calculated density of states for the oxide with hydrogen bound to a bridging oxygen, Si–O–Si, shows no level in the gap. Therefore, the authors conclude, the hydrogen is electrically harmless wherever it sits.

The first two steps can be granted. The third needs a question that the manuscript does not ask: when the gap is empty of levels, how many electrons fill the levels below it, and does their charge balance that of the nuclei?

**Counting electrons at the two sites.** I use a mean-field picture in which each spatial level holds two electrons. Take a neutral, closed-shell oxide network with \(n_0\) filled levels. Its nuclear charge is \(2n_0e\), where \(e>0\) is the elementary charge. A proton raises this to \((2n_0+1)e\). If the Fermi level lies in a gap without levels, every level is either doubly filled or empty. With \(n\) filled levels the net charge is

\[
\frac{Q}{e}=(2n_0+1)-2n=1-2\,\Delta n,\qquad \Delta n=n-n_0 .
\]

This is an odd integer, so it cannot be zero. At this site a clean gap does not merely permit a charge; under the stated conditions it requires one. The condition that both spins share each level matters: in a spin-polarized treatment a neutral centre has one filled and one empty spin level, and if these lie far apart the gap can look almost clean. If the hydrogen arrived as a neutral atom, electrons have been exchanged with another part of the device, for instance the silicon or the gate: one lost if the charge is \(+e\), one gained if it is \(-e\). The whole device stays neutral, but the charges are now separated.

A silicon dangling bond starts differently. Its neutral host has \(2n_0+1\) electrons, one of them in a singly filled level. A hydrogen atom brings the nuclear charge to \((2n_0+2)e\). If the new Si–H bonding level is filled and the antibonding level is empty, there are \(n_0+1\) filled levels, and

\[
\frac{Q}{e}=(2n_0+2)-2(n_0+1)=0 .
\]

The manuscript carries this result over to a site where the electron count has the other parity.

**Which charge, and when is the gap clean?** Parity leaves \(+e\) and \(-e\) both open. To decide, let \(h\) be the one-electron matrix of the host in an orthonormal basis. Add a hydrogen orbital of energy \(e_H\), coupled to the host by the column vector \(v\). The number of levels below an energy \(E\) is the number of negative eigenvalues of

\[
M=\begin{pmatrix}A&v\\ v^\dagger&e_H-E\end{pmatrix},\qquad A=h-E .
\]

Provided \(E\) is not a host level, \(A\) can be inverted. With

\[
L=\begin{pmatrix}1&-A^{-1}v\\0&1\end{pmatrix},\qquad
L^\dagger ML=\begin{pmatrix}A&0\\0&e_H-E-v^\dagger A^{-1}v\end{pmatrix},
\]

the off-diagonal blocks cancel. Such a transformation with an invertible \(L\) preserves the number of negative eigenvalues (Sylvester's law of inertia). Since \(G(E)=(E-h)^{-1}=-A^{-1}\), the last entry is

\[
s(E)=e_H+v^\dagger G(E)v-E .
\]

Hydrogen therefore adds one level below \(E\) if \(s(E)<0\), and none if \(s(E)>0\). Because \(dG/dE=-G^2\),

\[
\frac{ds}{dE}=-1-|Gv|^2<0
\]

inside a host gap. So \(s\) changes sign at most once there, and that zero is the gap level. If \(s\) is still positive at the top of the gap, no level lies in the gap and \(\Delta n=0\) for any Fermi level in it. The charge is then \(+e\). If \(s\) is already negative at the bottom, the gap is also clean, but the added level is filled and the charge is \(-e\).

The proton's own field may be included in \(h\). The count relative to the original host then holds provided that this field moves no host level across the Fermi level.

**A solvable oxygen band.** Let the oxygen lone pairs form a chain with centre \(e_p\) and neighbour hopping \(w\), and let hydrogen couple to one of them with strength \(t\). Put \(x=E-e_p\), above the band. Eliminating a half-infinite chain gives its end-site Green function \(g\) from \(g=1/(x-w^2g)\), because removing the end site leaves the same half-chain. Hence

\[
w^2g^2-xg+1=0,\qquad g=\frac{x-\sqrt{x^2-4w^2}}{2w^2}.
\]

The minus sign makes \(g\) vanish at large \(x\). The chosen oxygen has two such half-chains as neighbours:

\[
G_{OO}=\frac1{x-2w^2g}=\frac1{\sqrt{x^2-4w^2}} .
\]

If the proton shifts the energy of its oxygen by \(W\), then \(x\) in the first denominator becomes \(x-W\), while \(g\) is unchanged. Thus \(G_{OO}^{-1}=\sqrt{x^2-4w^2}-W\). At the conduction edge \(E_c\), the condition \(s(E_c)>0\) reads

\[
e_H-E_c+\frac{t^2}{\sqrt{(E_c-e_p)^2-4w^2}-W}>0 .
\]

For \(W\le0\) the denominator is positive, and multiplying by it gives

\[
t^2>(E_c-e_H)\left[\sqrt{(E_c-e_p)^2-4w^2}-W\right].
\]

A strong O–H bond pushes its antibonding level out of the gap. The bonding level does not add to the number of filled levels: it takes the place of an oxygen level that was already filled.

I take round SiO₂-like parameters, measured from the oxide valence edge: \(e_p=-0.5\), \(w=0.25\), \(e_H=4\), \(E_c=9\) and Fermi level \(5\), all in eV. For \(W=0\),

\[
t_{\min}=\sqrt{5\sqrt{9.5^2-0.5^2}}\ \text{eV}=6.89\ \text{eV}.
\]

Diagonalizing a ring of 100 oxygens plus hydrogen gives three cases:

- At \(t=8\) eV the highest level is at 10.07 eV, so the gap is clean and the charge is \(+e\).
- At \(t=4\) eV there is an empty gap level at 6.34 eV, and the charge is still \(+e\).
- At \(t=1\) eV the gap level is at 4.21 eV. It is doubly filled, and the charge is \(-e\) in this counting, which ignores the repulsion between the two electrons.

The first two cases have the same charge but different gap spectra, so the charge does not fix the spectrum. Nor does a clean gap fix the charge: as shown above, it goes with \(+e\) if \(s\) is positive throughout the gap and with \(-e\) if \(s\) is negative throughout.

The proton's attraction makes the condition stricter. With \(W=-2\) eV the threshold rises to 7.58 eV, and at \(t=8\) eV the highest level lies at 9.39 eV, still above the edge. Direct coupling to conduction states, omitted here, also works against a clean gap with charge \(+e\): each such state contributes \(|v_j|^2/(E-E_j)<0\) to \(s\) below the edge.

**Does a real O–H bond behave this way?** Disiloxane, H₃Si–O–SiH₃, is a small molecule with the relevant bridge. I treated it by restricted Hartree–Fock in the 6-31G* basis, with Si–O 1.64 Å, Si–H 1.48 Å and an Si–O–Si angle of 144°. The proton was placed on the outer bisector of that angle, 0.98 Å from oxygen. With the silicon frame held fixed, it is bound by 7.1 eV in electronic energy (7.3 eV in the larger def2-TZVP basis).

The gap between the highest filled and lowest empty orbitals stays large: 15.6 eV before protonation and 15.3 eV after. Both orbitals move down, by 5.9 and 6.3 eV, as expected near an added positive charge. The empty orbitals are sensitive to the basis. With diffuse functions added on all atoms (6-31++G*), the downward shifts become 5.8 and 5.1 eV and the two gaps become 13.8 and 14.5 eV, so even the sign of their small difference is not settled. What survives is that no level appears deep in the gap. Lengthening Si–O to 1.80 Å and closing the angle to 130° lowers the energy of the protonated molecule by 0.7 eV (0.45 eV in def2-TZVP) and leaves its gap at 15.3 eV. Pulling the proton out to 2.50 Å in the first frame reduces the gap to 5.4 eV, because the lowest empty orbital drops by 8.4 eV. With diffuse functions the drop is 7.6 eV and the gap is still 5.4 eV. This agrees with the weak-coupling trend of the level model. Restricted Hartree–Fock is unreliable for a stretched bond: at 2.50 Å an unrestricted triplet solution of the same cation lies 1.8 eV lower. I use that last value as a diagnostic only.

The total charge \(+e\) was set in this calculation by the number of electrons; it is not a prediction. What the calculation shows is that the charge is shared, though not in what exact proportion. Mulliken analysis assigns \(+0.59e\) to the added hydrogen in this basis, but only \(+0.35e\) in the def2-SVP basis; the rest of the molecule carries the remainder. A partial charge below \(e\) on hydrogen therefore does not mean that the centre has lost part of its charge. By Gauss's law, the distant field is set by the total.

For the dangling bond, removing one hydrogen from SiH₄ without moving the other atoms leaves a singly filled level at −9.3 eV (−9.4 eV in def2-TZVP) in unrestricted Hartree–Fock. It lies between the highest filled level of SiH₄, at −13.2 eV, and its lowest empty level, at 4.6 eV (1.5 eV with diffuse functions, which leaves the order unchanged). Restoring the hydrogen removes this level and leaves a neutral molecule.

Neutral hydrogen on disiloxane shows where the two-electrons-per-level count stops. In unrestricted Hartree–Fock, at 0.98 Å it leaves a singly filled level at −3.6 eV, deep in the host gap from −12.2 to 3.5 eV. At 2.50 Å it leaves no filled level in that gap and an empty one at 2.6 eV, only about 0.9 eV below the upper edge, although the centre is neutral.

These molecules are consistent with the bonding mechanism, but they do not isolate a single O–H antibonding level. They do not supply the band edges of an oxide: correlation, the surrounding solid and full relaxation are left out.

**What the gate sees.** Let \(x\) now denote distance from the silicon surface towards the gate. A sheet of \(N\) bound protons per unit area lies at \(x=d\) inside an SiO₂ layer of thickness \(t_{IL}\) and relative permittivity \(k_{IL}\). Above it is HfO₂ with \(t_{HK}\) and \(k_{HK}\). If the silicon holds charge \(Q_s\) per area, Gauss's law gives a displacement \(Q_s\) below the sheet and \(Q_s+eN\) above it. Integrating \(-D/(\varepsilon_0k)\) from silicon to gate gives the oxide voltage

\[
V_{ox}=-\frac{1}{\varepsilon_0}\left[\frac{Q_sd}{k_{IL}}+(Q_s+eN)\left(\frac{t_{IL}-d}{k_{IL}}+\frac{t_{HK}}{k_{HK}}\right)\right].
\]

Subtracting the same expression with \(N=0\), at the same \(Q_s\), leaves

\[
\Delta V=-\frac{eN}{\varepsilon_0}\left(\frac{t_{IL}-d}{k_{IL}}+\frac{t_{HK}}{k_{HK}}\right).
\]

The result does not contain \(Q_s\). In this sheet model the whole capacitance–voltage curve moves rigidly, and \(\Delta V\) is the flat-band shift. A trap level inside the silicon gap acts differently: its occupation changes as the silicon bands bend, so the shift varies along the curve and stretches it. Absence of stretching is thus evidence about traps, not about fixed charge.

Take \(t_{IL}=0.8\) nm, \(k_{IL}=3.9\), \(t_{HK}=2.0\) nm, \(k_{HK}=20\), \(d=0.3\) nm and \(N=2\times10^{12}\ \text{cm}^{-2}\). The sheet charge is \(0.320\ \mu\text{C/cm}^2\), and

\[
\Delta V=-(3.62\times10^8\ \text{V/m})\left(\frac{0.5}{3.9}+\frac{2.0}{20}\right)\text{nm}
=-(46.4+36.2)\ \text{mV}=-83\ \text{mV}.
\]

Position matters. At the silicon surface the same sheet would give −110 mV, at the SiO₂/HfO₂ boundary −36 mV, and at the gate zero.

**Comparison with a real stack.** The thicknesses and permittivities are rough typical values for a hafnium-based stack. The proton density is chosen high, to make the effect plain; a tenth of it would give −8 mV, because the shift is linear in \(N\). The assumption most easily broken is that the protons stay put, since protons can migrate in SiO₂. If they travel between silicon and gate, the shift can lie anywhere between −110 mV and zero, and the curve can show hysteresis.

For an attempt rate \(\nu\) and barrier \(E_a\), the hopping rate is \(\nu e^{-E_a/k_BT}\). Requiring a mean waiting time of at least \(\tau\) gives \(E_a\ge k_BT\ln(\nu\tau)\). With \(\nu=10^{13}\ \text{s}^{-1}\) and \(\tau=1000\) s, this is 0.95 eV at 300 K and 1.26 eV at 398 K. "Fixed" therefore has a meaning only with a time and a temperature attached.

**Other limits of the result.** The proton's long-range attraction can bind an electron below the oxide conduction edge even when the O–H antibonding level is above it. A hydrogenic estimate of the depth is \((13.6\ \text{eV})\,m^*/(m_ek^2)\). For a rough mass \(m^*=0.5m_e\), it gives 0.45 eV with the static \(k=3.9\), and 1.5 eV with a purely electronic \(k=2.1\). The second value is not shallow, and its orbit is too small for the estimate to be more than a guide. With a rough conduction-band offset of 3.1 eV, even that level lies 1.6 eV above the silicon conduction edge, so it is empty when the Fermi level is in the silicon gap. "Clean" should thus be read as free of deep O–H levels.

The sheet is also an average. The mean proton spacing, \(N^{-1/2}=7.1\) nm, exceeds the stack thickness. For one proton near a plane SiO₂/silicon boundary, try \(\gamma e/(4\pi\varepsilon_0r)\) in silicon, and in the oxide the proton's potential plus that of an image of relative strength \(\beta\). Continuity of potential gives \(1+\beta=k_{IL}\gamma\), and continuity of normal displacement gives \(1-\beta=k_{Si}\gamma\). Adding them,

\[
\gamma=\frac{2}{k_{IL}+k_{Si}},\qquad
\phi_{Si}(r)=\frac{e}{2\pi\varepsilon_0(k_{IL}+k_{Si})\,r}.
\]

With \(k_{Si}=11.7\), the potential directly below the proton is 0.62 V at the surface and 0.14 V at a depth of 1 nm. This leaves out the HfO₂, the gate and mobile carriers, all of which screen the proton; including the HfO₂ and the gate as linear layers lowers the two values to 0.53 V and 0.09 V. Within about 1 nm of the surface the local disturbance can still exceed the 83 mV mean shift, and the nonlinear response of silicon may then smear the curve.

The field that the sheet produces at flat band is 0.93 MV/cm in the SiO₂ above it, well below a rough breakdown field of 10 MV/cm.

Finally, a clean spectrum at one geometry does not prove that the proton is the stable charge state. After capturing an electron, hydrogen may move to another site and lower its energy there. Deciding this requires total energies of the relaxed charge states as functions of the Fermi level.

**Requested revision.** The authors should state the charge and electron number of their hydrogen-bearing cell and compare relaxed charge states. They should also measure the flat-band voltage for several HfO₂ thicknesses. If the sheet, the interlayer and the gate work function stay the same and the HfO₂ holds no charge of its own, the slope is \(-eN/(\varepsilon_0k_{HK})\), or −18 mV per nm for the numbers above. Such a slope would reveal net charge beneath the HfO₂, though not that protons are its source. The present evidence supports the removal of dangling-bond traps; it does not support the claim of neutrality.
